**Helium s-wave CI: bound hydrogenic orbitals against common-exponent Laguerre functions**

For $H=h_1+h_2+1/\max(r_1,r_2)$ with $Z=2$ (Hartree units, singlet), CI in the bound orbitals $u_n$ converges to a limit $E_b$ above the s-limit $E_s$, while Laguerre functions $\varphi_m$ of one exponent $k$, which span the Coulomb Sturmians, reach $E_s$. Here $E_1$ is the next singlet level, $w$ the weight of the ground state outside products of bound orbitals, $f_0=\sqrt2Z\sqrt r\,J_1(\sqrt{8Zr})$ the zero-energy solution, $T(R)$ the summed orbital weight inside radius $R$, $\zeta$ a trial $1s$ exponent and $q$ the orbital charge. The program asserts orthonormality and mean radii of both sets, five repulsion integrals against exact rational algebra, the Sturmian eigenvalues $nk$, and agreement of the Laguerre CI with an independent basis in $r_>$ and $r_</r_>$. It also asserts the limit $n^{3/2}u_n\to f_0$ and its classical weight, an increment exponent near 3, stability of the extrapolation of $E_b$ and of $w$, the bound $E_b-E_s>(E_1-E_s)w$, the $\sqrt N$ growth of the Laguerre weight, and the stall of CI in negative-energy pseudostates. For one electron it asserts the closed bound and continuum overlaps against quadrature and Coulomb functions, their match at threshold, and the norm and energy sum rules. The output shows $E_s=-2.879029$, $E_b=-2.84608$, a stall of $0.03295$ hartree ($0.897$ eV), $w=0.01174$, $T(3\ \text{bohr})=1.7465$ and a continuum weight $0.007112$ for $\zeta=1.6875$. In a scan over $q$ with 15 orbitals the best value, $q=1.8$, stays $0.0195$ hartree above $E_s$.

## Numerical verification

```python
# Helium s-wave CI, Hartree units. H = h1 + h2 + 1/max(r1,r2), h = -u''/2 - Z u/r, singlet.
# Under test: CI in bound hydrogenic ns orbitals u_n converges to E_b above the s-limit E_s,
# while Laguerre functions phi_m of one exponent k (span of Coulomb Sturmians) reach E_s.
# Inside radius R, u_n -> n^(-3/2) f0, f0 = sqrt(2) Z sqrt(r) J1(sqrt(8 Z r)), so the trace
# T(R) = sum_n int_0^R u_n^2 is finite. w = weight of the exact state outside bound x bound;
# E_b - E_s >= (E_1 - E_s) w with E_1 the next singlet level. zet = exponent of a trial 1s.
import numpy as np
import mpmath as mp
from fractions import Fraction as Fr
from math import factorial as fac, comb, pi, sqrt, log
from numpy.polynomial import legendre as leg
from scipy.special import eval_genlaguerre as lag, eval_jacobi, roots_laguerre, j1, zeta
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
Z, k, R, NH, NL = 2.0, 2.0, 3.0, 40, 30
xg, wg = leg.leggauss(16)
Qint = leg.legval(xg, leg.legint(np.linalg.inv(leg.legvander(xg, 15)), lbnd=-1)).T

def panel_grid(tmax, npan):          # Gauss panels in t = sqrt(r)
    hw = tmax / (2 * npan)
    t = ((2 * np.arange(npan) + 1)[:, None] * hw + hw * xg).ravel()
    return t * t, 2 * t * hw, 2 * t * hw * np.tile(wg, npan), npan

def plain_grid(rmax, n):
    x, w = leg.leggauss(n)
    t = (x + 1) * sqrt(rmax) / 2
    return t * t, w * t * sqrt(rmax)

def hyd(N, q, r):
    return np.array([2 * (q / n) ** 1.5 / n * r * np.exp(-q * r / n) * lag(n - 1, 1, 2 * q * r / n)
                     for n in range(1, N + 1)])

def lagf(N, r):
    x = 2 * k * r
    return np.array([sqrt(2 * k / (m * (m + 1))) * x * np.exp(-x / 2) * lag(m - 1, 2, x)
                     for m in range(1, N + 1)])

def f0(r):
    return sqrt(2) * Z * np.sqrt(r) * j1(np.sqrt(8 * Z * r))

def ci_matrix(U, h, grid):
    r, jac, w, npan = grid
    a, b = np.tril_indices(len(U))
    rho = U[a] * U[b]
    f = (rho * jac).reshape(len(a), npan, 16)
    tot = f @ wg
    inner = f @ Qint.T + (np.cumsum(tot, axis=1) - tot)[:, :, None]
    W = (rho * w / r) @ inner.reshape(len(a), -1).T
    V = W + W.T
    idx = np.zeros((len(U), len(U)), int)
    idx[a, b] = idx[b, a] = np.arange(len(a))
    one = np.eye(len(U))
    A, B = a[:, None], b[:, None]
    def el(c, d):
        return h[A, c] * one[B, d] + one[A, c] * h[B, d] + V[idx[A, c], idx[B, d]]
    nrm = np.where(a == b, 0.5, sqrt(0.5))
    return 2 * np.outer(nrm, nrm) * (el(a[None], b[None]) + el(b[None], a[None])), V, idx

def lowest(H, N):
    M = N * (N + 1) // 2
    return eigh(H[:M, :M], eigvals_only=True, subset_by_index=[0, 0])[0]

def exact_repulsion(a, c, b, d):     # (ac|bd) by rational algebra, each orbital used twice
    def dens(m, n):
        p = {}
        for i in range(m):
            for j in range(n):
                p[i + j + 2] = p.get(i + j + 2, 0) + (-1) ** (i + j) * comb(m, i + 1) * comb(n, j + 1) \
                    * Fr(4, m) ** i * Fr(4, n) ** j / (fac(i) * fac(j))
        return p, Fr(2, m) + Fr(2, n)
    def half(i, al, j, be):
        s = sum(be ** l / fac(l) * fac(i - 1 + l) / (al + be) ** (i + l) for l in range(j + 1))
        return fac(j) / be ** (j + 1) * (fac(i - 1) / al ** i - s)
    (p, al), (q, be) = dens(a, c), dens(b, d)
    s = sum(x * y * (half(i, al, j, be) + half(j, be, i, al)) for i, x in p.items() for j, y in q.items())
    m, n = min(a, b, c, d), max(a, b, c, d)
    return float(s * 16 * Fr(2, m) ** 3 * Fr(2, n) ** 3 / (m * n) ** 2)

def triangle_levels(nt, ny, al):     # independent basis in y = r_>, t = r_< / r_>
    x, wt = leg.leggauss(32)
    t, wt = (x + 1) / 2, wt / 2
    P = np.array([eval_jacobi(i, 0, 2, x) for i in range(nt)])
    dP = np.array([(i + 3) * eval_jacobi(i - 1, 1, 3, x) if i else 0 * x for i in range(nt)])
    f, df = t * P, P + t * dP
    z, wz = roots_laguerre(40)
    y, wy = z / (2 * al), wz / (2 * al)
    L = np.array([lag(j, 5, z) for j in range(ny)])
    dL = np.array([-lag(j - 1, 6, z) if j else 0 * z for j in range(ny)])
    g, dg = y * y * L, 2 * y * L + y * y * 2 * al * (dL - L / 2)
    s = 1 / np.sqrt((g * g * y) @ wy)
    g, dg = g * s[:, None], dg * s[:, None]
    ff, gg = (f * wt) @ f.T, (g * wy) @ g.T
    cross = np.kron((f * wt * t) @ df.T, (dg * wy) @ g.T)
    T = 0.5 * (np.kron((df * wt * (1 + t * t)) @ df.T, (g * wy / y) @ g.T)
               + np.kron(ff, (dg * wy * y) @ dg.T) - cross - cross.T)
    H = T - Z * np.kron((f * wt / t) @ f.T, gg) + (1 - Z) * np.kron(ff, gg)
    return eigh(H, np.kron(ff, (g * wy * y) @ g.T), eigvals_only=True, subset_by_index=[0, 1])

Es, E1 = triangle_levels(20, 26, 1.5)
assert abs(Es - triangle_levels(16, 20, 1.5)[0]) < 1e-6
assert abs(Es + 2.8790) < 5e-5 and E1 > -5 * Z * Z / 8
print(f"Z = {Z}, k = {k} 1/bohr, R = {R} bohr")
print(f"reference s-limit E_s = {Es:.6f} Eh, next level E_1 = {E1:.5f} Eh")

# bound hydrogenic CI
gH = panel_grid(50.0, 100)
r, w = gH[0], gH[2]
n = np.arange(1, NH + 1)
U = hyd(NH, Z, r)
assert np.abs((U * w) @ U.T - np.eye(NH)).max() < 1e-9
rad = (U * U * r) @ w
assert np.allclose(rad, 1.5 * n ** 2 / Z, rtol=1e-9)
HH, V, idx = ci_matrix(U, np.diag(-Z * Z / (2.0 * n ** 2)), gH)
for a, c, b, d in [(1, 1, 1, 1), (1, 1, 2, 2), (1, 2, 1, 2), (2, 2, 5, 5), (2, 5, 2, 5)]:
    assert abs(V[idx[a - 1, c - 1], idx[b - 1, d - 1]] - exact_repulsion(a, c, b, d)) < 1e-10
EH = {N: lowest(HH, N) for N in (1, 2, 3, 4, 6, 10, 16, 19, 20, 24, 30, 32, 39, 40)}
def extrapolate(Ns, p):
    nu = np.array(Ns) + 0.5
    return np.linalg.solve(np.c_[np.ones(3), nu ** -2.0, nu ** -p], [EH[N] for N in Ns])
Eb, a_tail, _ = extrapolate((20, 30, 40), 3.0)
assert abs(Eb - extrapolate((16, 24, 32), 4.0)[0]) < 1e-5
d20, d40 = EH[19] - EH[20], EH[39] - EH[40]
expo = log(d20 / d40) / log(2)
assert abs(expo - 3) < 0.2

# Laguerre CI
gL = panel_grid(8.0, 64)
s, ws = gL[0], gL[2]
x = 2 * k * s
m = np.arange(1, NL + 1)
F = lagf(NL, s)
dF = np.array([sqrt(2 * k / (j * (j + 1))) * 2 * k * np.exp(-x / 2) * ((1 - x / 2) * lag(j - 1, 2, x)
               - (x * lag(j - 2, 3, x) if j > 1 else 0)) for j in range(1, NL + 1)])
assert np.abs((F * ws) @ F.T - np.eye(NL)).max() < 1e-9
radL = (F * F * s) @ ws
assert np.allclose(radL, (2 * m + 1) / (2 * k), rtol=1e-9)
Tk, rinv = 0.5 * (dF * ws) @ dF.T, (F * ws / s) @ F.T
assert np.allclose(eigh(Tk + k * k / 2 * np.eye(NL), rinv, eigvals_only=True), k * m, rtol=1e-7)
HL = ci_matrix(F, Tk - Z * rinv, gL)[0]
EL = {N: lowest(HL, N) for N in (1, 2, 3, 4, 6, 10, 20, 30)}
ev, vec = eigh(HL, subset_by_index=[0, 1])
assert abs(ev[0] - Es) < 1e-5 and abs(ev[1] - E1) < 1e-4
for N in (1, 2, 3, 4, 6, 10, 20, 30):
    print(f"N={N:2d} hydrogenic {EH[N]:.6f} Eh <r>={rad[N-1]:7.2f} bohr | "
          f"Laguerre {EL[N]:.6f} Eh <r>={radL[N-1]:6.2f} bohr")
print(f"N=40 hydrogenic {EH[40]:.6f} Eh <r>={rad[39]:.1f} bohr")
print(f"increments: N=20 {d20:.3e} Eh, N=40 {d40:.3e} Eh, exponent {expo:.3f}")
print(f"tail coefficient a = {a_tail:.4f} Eh, bound limit E_b = {Eb:.5f} Eh")
print(f"stall E_b - E_s = {Eb - Es:.5f} Eh = {(Eb - Es) * EV:.3f} eV")
print(f"Laguerre N=30 minus E_s = {EL[30] - Es:.1e} Eh")

# missing weight of the correlated state
a, b = np.tril_indices(NL)
C = np.zeros((NL, NL))
C[a, b] = C[b, a] = vec[:, 0] * np.where(a == b, 1.0, sqrt(0.5))
O, z0 = (hyd(NH, Z, s) * ws) @ F.T, F @ (f0(s) * ws)
def missing(N):
    return 1 - np.sum((O[:N] @ C @ O[:N].T) ** 2) - 2 * zeta(3, N + 1) * np.sum((z0 @ C @ O[:N].T) ** 2)
wm = missing(NH)
assert abs(wm - missing(20)) < 5e-6 and wm > 1e-3
assert Eb - Es > (E1 - Es) * wm
print(f"missing weight w = {wm:.5f}")
print(f"bound (E_1-E_s) w = {(E1 - Es) * wm:.5f} Eh; with E_1 >= -5Z^2/8: {(-5 * Z * Z / 8 - Es) * wm:.5f} Eh")
print(f"stall / w = {(Eb - Es) / wm:.2f} Eh")
lam, no = eigh(C)
for j, i in enumerate(np.argsort(-abs(lam))[:3]):
    bw = np.sum((O @ no[:, i]) ** 2) + (z0 @ no[:, i]) ** 2 * zeta(3, NH + 1)
    print(f"natural orbital {j + 1}: coefficient^2 {lam[i] ** 2:.6f}, bound weight {bw:.4f}")

# cause: negative-energy pseudostates alone stall
eps, ps = eigh(Tk - Z * rinv)
nb = int(np.sum(eps < 0))
assert np.allclose(eps[:3], -Z * Z / (2.0 * n[:3] ** 2), atol=1e-6)
Eneg = lowest(ci_matrix(ps[:, :nb].T @ F, np.diag(eps[:nb]), gL)[0], nb)
assert abs(Eneg - Eb) < 5e-3 and Eneg - Es > 0.01
print(f"pseudostates: {nb} negative of {NL}; CI in negative ones {Eneg:.5f} Eh")

# weight inside R
ri, wi = plain_grid(R, 200)
Ui = hyd(400, Z, ri)
MR = (Ui * wi) @ Ui.T
B = f0(ri) ** 2 @ wi
assert np.abs(400 ** 1.5 * Ui[-1] - f0(ri)).max() < 1e-3 and abs(400 ** 3 * MR[-1, -1] / B - 1) < 1e-3
classical = lambda rr: 2 * Z * Z * rr ** 1.5 / (3 * pi * sqrt(2 * Z))
rb, wb = plain_grid(200.0, 200)
assert abs(f0(rb) ** 2 @ wb / classical(200.0) - 1) < 0.03   # oscillating part is 1.5/sqrt(8ZR)
Fi = lagf(160, ri)
TL = np.cumsum((Fi * Fi) @ wi)
growth = (TL[159] - TL[39]) / (TL[39] - TL[9])
assert abs(growth - 2) < 0.15
print(f"electron density fraction inside R = {np.trace(C @ C @ ((Fi[:NL] * wi) @ Fi[:NL].T)):.5f}")
print("weight of u_n inside R, n=1,2,3,5,10:", " ".join(f"{MR[i-1, i-1]:.5f}" for i in (1, 2, 3, 5, 10)))
print(f"B = {B:.4f}, classical B = {classical(R):.4f}, T(R) = {np.trace(MR) + B * zeta(3, 401):.4f}")
print("top eigenvalues of bound projector in R:", " ".join(f"{e:.4f}" for e in np.linalg.eigvalsh(MR)[::-1][:4]))
print(f"Laguerre T_N(R), N=10,40,160: {TL[9]:.2f} {TL[39]:.2f} {TL[159]:.2f}, growth ratio {growth:.3f}")

# exact one-electron case
zet = 27 / 16
nn = np.arange(1.0, 2001.0)
kap = Z / nn
S = 8 * (zet * kap) ** 1.5 * (zet - Z) * ((zet - kap) / (zet + kap)) ** nn / (zet ** 2 - kap ** 2) ** 2
assert np.abs(S[:NH] - U @ (2 * zet ** 1.5 * r * np.exp(-zet * r) * w)).max() < 1e-10
def dwdE(p):
    return 64 * Z * zet ** 3 * (zet - Z) ** 2 / (zet ** 2 + p * p) ** 4 \
        * np.exp(-4 * Z / p * np.arctan(p / zet)) / -np.expm1(-2 * pi * Z / p)
p0 = 1.5
rc, wc = plain_grid(22.0, 60)
uE = np.array([float(mp.coulombf(0, -Z / p0, p0 * v)) for v in rc]) * sqrt(2 / (pi * p0))
assert abs((uE * 2 * zet ** 1.5 * rc * np.exp(-zet * rc) @ wc) ** 2 / dwdE(p0) - 1) < 1e-6
assert abs(2000 ** 3 * S[-1] ** 2 / Z ** 2 / dwdE(1e-4) - 1) < 1e-5
bound = np.sum(S ** 2) + Z * Z * dwdE(1e-4) * zeta(3, 2001)
wcont = quad(lambda p: p * dwdE(p), 0, np.inf, epsabs=1e-13, limit=200)[0]
econt = quad(lambda p: p ** 3 / 2 * dwdE(p), 0, np.inf, epsabs=1e-13, limit=200)[0]
assert abs(bound + wcont - 1) < 1e-9
assert abs(np.sum(-kap ** 2 / 2 * S ** 2) + econt - (zet ** 2 / 2 - Z * zet)) < 1e-9
print(f"zeta = {zet} 1/bohr; S_n^2, n=1..4:", " ".join(f"{v:.6f}" for v in S[:4] ** 2))
print(f"bound sum {bound:.6f}, continuum weight {wcont:.6f}")
print(f"threshold density {dwdE(1e-4):.6f} 1/Eh, mean continuum energy {econt / wcont:.4f} Eh")

# other orbital charges q
scan = {}
for q in (1.6, 1.7, 1.8, 1.9, 2.0, 2.1, 2.2):
    Uq = hyd(15, q, r)
    hq = np.diag(-q * q / (2.0 * n[:15] ** 2)) + (q - Z) * (Uq * w / r) @ Uq.T
    scan[q] = lowest(ci_matrix(Uq, hq, gH)[0], 15)
    print(f"q = {q}: N=15 bound CI {scan[q]:.5f} Eh")
qb = min(scan, key=scan.get)
assert scan[qb] - Es > 5e-3
print(f"best scanned q = {qb}, above E_s by {scan[qb] - Es:.4f} Eh")
print("all good")
```

It prints:

```
Z = 2.0, k = 2.0 1/bohr, R = 3.0 bohr
reference s-limit E_s = -2.879029 Eh, next level E_1 = -2.14420 Eh
N= 1 hydrogenic -2.750000 Eh <r>=   0.75 bohr | Laguerre -2.750000 Eh <r>=  0.75 bohr
N= 2 hydrogenic -2.830995 Eh <r>=   3.00 bohr | Laguerre -2.850225 Eh <r>=  1.25 bohr
N= 3 hydrogenic -2.839449 Eh <r>=   6.75 bohr | Laguerre -2.878116 Eh <r>=  1.75 bohr
N= 4 hydrogenic -2.842289 Eh <r>=  12.00 bohr | Laguerre -2.878597 Eh <r>=  2.25 bohr
N= 6 hydrogenic -2.844340 Eh <r>=  27.00 bohr | Laguerre -2.878939 Eh <r>=  3.25 bohr
N=10 hydrogenic -2.845429 Eh <r>=  75.00 bohr | Laguerre -2.879010 Eh <r>=  5.25 bohr
N=20 hydrogenic -2.845912 Eh <r>= 300.00 bohr | Laguerre -2.879026 Eh <r>= 10.25 bohr
N=30 hydrogenic -2.846005 Eh <r>= 675.00 bohr | Laguerre -2.879028 Eh <r>= 15.25 bohr
N=40 hydrogenic -2.846038 Eh <r>=1200.0 bohr
increments: N=20 1.786e-05 Eh, N=40 2.218e-06 Eh, exponent 3.010
tail coefficient a = 0.0705 Eh, bound limit E_b = -2.84608 Eh
stall E_b - E_s = 0.03295 Eh = 0.897 eV
Laguerre N=30 minus E_s = 7.9e-07 Eh
missing weight w = 0.01174
bound (E_1-E_s) w = 0.00863 Eh; with E_1 >= -5Z^2/8: 0.00445 Eh
stall / w = 2.81 Eh
natural orbital 1: coefficient^2 0.995610, bound weight 0.9952
natural orbital 2: coefficient^2 0.004305, bound weight 0.7101
natural orbital 3: coefficient^2 0.000078, bound weight 0.1898
pseudostates: 6 negative of 30; CI in negative ones -2.84545 Eh
electron density fraction inside R = 0.99345
weight of u_n inside R, n=1,2,3,5,10: 0.99948 0.53647 0.11067 0.01996 0.00232
B = 2.2724, classical B = 2.2053, T(R) = 1.7465
top eigenvalues of bound projector in R: 0.9999 0.7332 0.0134 0.0000
Laguerre T_N(R), N=10,40,160: 5.99 12.96 26.90, growth ratio 2.000
zeta = 1.6875 1/bohr; S_n^2, n=1..4: 0.978609 0.011036 0.001774 0.000622
bound sum 0.992888, continuum weight 0.007112
threshold density 0.007977 1/Eh, mean continuum energy 1.6981 Eh
q = 1.6: N=15 bound CI -2.84162 Eh
q = 1.7: N=15 bound CI -2.85560 Eh
q = 1.8: N=15 bound CI -2.85956 Eh
q = 1.9: N=15 bound CI -2.85565 Eh
q = 2.0: N=15 bound CI -2.84578 Eh
q = 2.1: N=15 bound CI -2.83155 Eh
q = 2.2: N=15 bound CI -2.81424 Eh
best scanned q = 1.8, above E_s by 0.0195 Eh
all good
```
